# Indirect electrocaloric relation and the sign of the effect

Let $P(T,E)$ be the equilibrium polarisation along an applied field $E$. This page derives the isothermal entropy change and the adiabatic temperature change from the slope $(\partial P/\partial T)_E$:

$$\Delta S=\int_0^E\left(\frac{\partial P}{\partial T}\right)_{E'}dE',\qquad dT=-\frac{T}{c_E}\left(\frac{\partial P}{\partial T}\right)_E dE .$$

A positive slope means that applying the field cools a thermally insulated sample. This is called the inverse electrocaloric effect. The second half of the page shows that a model antiferroelectric has a positive slope at every nonzero field below its field-induced transition.

## 1. Premises and conventions

1. The sample is a homogeneous slab between plane electrodes. In a fixed reference state it has area $A_0$ and thickness $d_0$. The field is confined to the slab.
2. With voltage $V$ and electrode charge $Q$, we define $E=V/d_0$, $D=Q/A_0$ and $P=D-\varepsilon_0E$. The axis points along the applied field, so $E\ge 0$.
3. Energy $U$, entropy $S$ and heat capacity are those of the slab divided by the reference volume $A_0d_0$. The energy includes that of the electric field in the slab.
4. No mechanical load acts on the slab, so the surroundings do no mechanical work on it.
5. Changes are reversible, no charge leaks through the slab, and the slab stays in one phase. Its equilibrium state is fixed by $T$ and $E$, and its thermodynamic potential is twice continuously differentiable.
6. The heat capacity at constant field, $c_E=T(\partial S/\partial T)_E$, is positive.

## 2. From electrical work to the Maxwell relation

The source does the work $V\,dQ$ when it moves the charge $dQ$. Per reference volume this is

$$\frac{V\,dQ}{A_0d_0}=\frac{(Ed_0)(A_0\,dD)}{A_0d_0}=E\,dD .$$

Reversible heat per reference volume is $T\,dS$. The first law then reads

$$dU=T\,dS+E\,dD .$$

We want $T$ and $E$ as the independent variables, so we define $G=U-TS-ED$. Its differential is

$$dG=dU-T\,dS-S\,dT-E\,dD-D\,dE=-S\,dT-D\,dE .$$

Hence $S=-(\partial G/\partial T)_E$ and $D=-(\partial G/\partial E)_T$. The mixed second derivatives of $G$ are equal, which gives

$$\left(\frac{\partial S}{\partial E}\right)_T=\left(\frac{\partial D}{\partial T}\right)_E .$$

Since $D=\varepsilon_0E+P$ and the term $\varepsilon_0E$ does not change at constant $E$, the right side equals

$$p(T,E)\equiv\left(\frac{\partial P}{\partial T}\right)_E .$$

Integration at constant temperature from zero field gives the first result:

$$\Delta S(T,E)=S(T,E)-S(T,0)=\int_0^E p(T,E')\,dE' .$$

The slab absorbs the heat $T\Delta S$ per reference volume in this isothermal step.

## 3. The adiabat and its sign

For a general reversible change,

$$dS=\left(\frac{\partial S}{\partial T}\right)_E dT+\left(\frac{\partial S}{\partial E}\right)_T dE=\frac{c_E}{T}\,dT+p\,dE .$$

Thermal insulation sets $dS=0$. Solving for $dT$ gives the second result:

$$\boxed{\,dT=-\frac{T}{c_E}\,p\,dE\,}$$

Here $T$, $c_E$ and $p$ all take their values at the current point of the adiabat. Because $T$ and $c_E$ are positive, $dT$ has the sign opposite to $p$ when the field rises. If $p>0$ at every point passed after $E=0$, the temperature falls throughout.

The isothermal entropy change also fixes the sign of a finite temperature change. Let the adiabat run from $(T_1,0)$ to $(T_2,E)$, so that $S(T_2,E)=S(T_1,0)$. Then

$$\Delta S(T_1,E)=S(T_1,E)-S(T_2,E)=\int_{T_2}^{T_1}\frac{c_E(T,E)}{T}\,dT ,$$

provided the phase persists at field $E$ between the two temperatures. The integrand is positive. Therefore $\Delta S(T_1,E)>0$ implies $T_2<T_1$, and $\Delta S(T_1,E)<0$ implies $T_2>T_1$.

## 4. Linear dielectric

Let the relative permittivity $\varepsilon_r(T)$ be independent of the field. Then

$$P=\varepsilon_0(\varepsilon_r-1)E,\qquad p=\varepsilon_0\frac{d\varepsilon_r}{dT}E,\qquad \Delta S=\frac{\varepsilon_0}{2}\frac{d\varepsilon_r}{dT}E^2 .$$

For the adiabat, use $s=E^2$ as the variable. Since $ds=2E\,dE$,

$$\frac{dT}{ds}=-\frac{T\varepsilon_0}{2c_E}\frac{d\varepsilon_r}{dT} .$$

The factor $E$ has cancelled, so the right side has a finite value at $s=0$. Let $c$ be the value of $c_E$ at the starting temperature and zero field. The first-order Taylor term in $s$ is

$$\boxed{\,\Delta T\simeq-\frac{T\varepsilon_0}{2c}\frac{d\varepsilon_r}{dT}E^2\,}$$

with $T$ and $d\varepsilon_r/dT$ taken at the start. A permittivity that rises with temperature gives cooling, and one that falls gives heating. Reversing the field leaves $E^2$, and hence this result, unchanged.

## 5. A model antiferroelectric

We now apply the relation to a capacitor film of an antiferroelectric oxide of the PbZrO₃ kind. The film is described by a two-sublattice Landau model, and the conclusions below belong to that model.

### Energy and equilibrium

Let $P_a$ and $P_b$ be the sublattice contributions to the polarisation along the field. Their sum is $P=P_a+P_b$, and their difference $\eta=P_a-P_b$ measures the antipolar order. The Helmholtz energy density without the vacuum field energy is assumed to be

$$F=f_0(T)+\frac a2(T-T_0)\eta^2+\frac b4\eta^4+\frac\kappa2P^2+\frac\gamma2\eta^2P^2,$$

with positive constants $a,b,\kappa,\gamma$ and $T<T_0$. The term with $\gamma$ makes the two kinds of order compete. At given $T$ and $E$, equilibrium minimises $F-EP$. The vacuum contribution $-\varepsilon_0E^2/2$ to $G$ depends on neither $P$, $\eta$ nor $T$, so it affects neither the minimum nor the entropy.

Setting the derivative with respect to $\eta$ to zero gives

$$\eta\,[a(T-T_0)+b\eta^2+\gamma P^2]=0 .$$

On the antiferroelectric branch $\eta\ne0$, so the bracket vanishes:

$$\eta^2=u-\frac{\gamma}{b}P^2,\qquad u(T)=\frac{a(T_0-T)}{b} .$$

Setting the derivative with respect to $P$ to zero gives $E=(\kappa+\gamma\eta^2)P$. Inserting $\eta^2$ yields

$$E=rP-\frac{\gamma^2}{b}P^3,\qquad r(T)=\kappa+\gamma u=\kappa+\frac{a\gamma}{b}(T_0-T) .$$

### Stability of the branch

The second derivatives of $F$ on this branch are $F_{\eta\eta}=2b\eta^2$, $F_{PP}=\kappa+\gamma\eta^2$ and $F_{\eta P}=2\gamma\eta P$. Their determinant is

$$F_{\eta\eta}F_{PP}-F_{\eta P}^2=2b\eta^2\left(r-\frac{3\gamma^2}{b}P^2\right).$$

The first entry is positive, so the branch is locally stable when the bracket is positive. This means $P<P_s$, with

$$P_s=\sqrt{\frac{br}{3\gamma^2}},\qquad E_s=\frac23\,rP_s .$$

The bracket equals $dE/dP$, so $E$ rises with $P$ up to $P_s$. Substituting $P=2P_s\sin\theta$ into the field equation and using $3\sin\theta-4\sin^3\theta=\sin3\theta$ gives $E=E_s\sin3\theta$. The stable branch is therefore

$$P(T,E)=2P_s\sin\left[\frac13\arcsin\frac{E}{E_s}\right].$$

### Where the field-induced transition lies

The competing state has $\eta=0$ and $P=E/\kappa$, with $F-EP=f_0-E^2/(2\kappa)$. On the antiferroelectric branch, the terms containing $\eta$ add up to $-b\eta^4/4$. The difference between the two energies, antiferroelectric minus competing, is

$$-\frac b4\eta^4+\frac{(E-\kappa P)^2}{2\kappa}=\frac{\eta^4}{4}\left(\frac{2\gamma^2P^2}{\kappa}-b\right),$$

where $P$ is the polarisation of the antiferroelectric state and $E-\kappa P=\gamma\eta^2P$ was used. The difference changes sign at

$$P_t=\sqrt{\frac{b\kappa}{2\gamma^2}},\qquad E_t=P_t\left(r-\frac\kappa2\right).$$

We take $\kappa<2\gamma u$. This condition gives $P_t<P_s$ and also $\eta^2>0$ at $P_t$, so the stable branch reaches $P_t$.

For $0<E<E_t$ the stable branch has $P<P_t$ and lies below the competing state. Any other stationary point with $\eta\ne0$ also needs $P>0$, because $E=(\kappa+\gamma\eta^2)P$. It lies beyond $P_s$, where the determinant is negative, so it is a saddle. Since $F-EP$ grows without bound at large $|P|$ or $|\eta|$, a lowest state exists, and it is the antiferroelectric one. Just above $E_t$ the competing state is lower. Thus $E_t$ is the field-induced transition in equilibrium.

### Sign of the slope

Differentiate the field equation at constant $E$, with $dr/dT=-a\gamma/b$:

$$0=-\frac{a\gamma}{b}P+\left(r-\frac{3\gamma^2}{b}P^2\right)p .$$

Therefore

$$p=\frac{(a\gamma/b)\,P}{r-3\gamma^2P^2/b}>0\qquad(0<E<E_t).$$

By Section 3, a field applied adiabatically within this range cools the model film.

### Entropy and the adiabat

At equilibrium $F-EP$ is stationary in $P$ and $\eta$. Their variation with temperature thus drops out of $(\partial G/\partial T)_E$, and the entropy follows from the explicit temperature dependence. With $s_0=-df_0/dT$,

$$S=s_0-\frac a2\eta^2=s_0-\frac{a^2}{2b}(T_0-T)+\frac{a\gamma}{2b}P^2 .$$

At constant temperature, the field raises the entropy by

$$\Delta S=\frac{a\gamma}{2b}P^2 .$$

The Maxwell relation gives the same result. Since $dE=(r-3\gamma^2P^2/b)\,dP$, the integral of $p\,dE$ becomes the integral of $(a\gamma/b)P\,dP$. The field weakens the antipolar order, and the entropy associated with that order rises.

Let the background heat capacity $c_0=T\,ds_0/dT$ be constant. Differentiating $S$ at constant field gives

$$c_E=c_0+\frac{a^2T}{2b}+\frac{a\gamma}{b}\,T\,P\,p .$$

Every term is non-negative and $c_0>0$, so premise 6 is met. Equating the entropy at $(T_1,0)$ and $(T_2,E)$ gives the finite adiabat:

$$c_0\ln\frac{T_2}{T_1}+\frac{a^2}{2b}(T_2-T_1)+\frac{a\gamma}{2b}P(T_2,E)^2=0 .$$

The last term is positive for $E>0$. The first two must add up to a negative number, which requires $T_2<T_1$.

At low field $P\simeq E/r$, so $\varepsilon_r=1+1/(\varepsilon_0r)$ and

$$\varepsilon_0\frac{d\varepsilon_r}{dT}=\frac{a\gamma}{br^2},\qquad c=c_0+\frac{a^2T}{2b} .$$

These are the inputs for the linear-dielectric formula of Section 4.

## 6. Numerical illustration: below the field-induced transition

An unloaded, thermally insulated film of the model antiferroelectric starts at $T_1=$ 300 K and zero field. The field is raised reversibly to $E=$ 3 × 10⁷ V/m. The following parameters are assumed; they define the model and are not measured properties of PbZrO₃.

| Assumed parameter | Value | Unit |
|---|---:|---|
| $T_0$ | 500 | K |
| $a$ | 6 × 10⁵ | J m C⁻² K⁻¹ |
| $b$ | 1.2 × 10⁹ | J m⁵ C⁻⁴ |
| $\kappa$ | 3 × 10⁸ | J m C⁻² |
| $\gamma$ | 5 × 10⁹ | J m⁵ C⁻⁴ |
| $c_0$ | 2.5 × 10⁶ | J m⁻³ K⁻¹ |

**Step 1: check the phase.** At $T_1$ the stiffness is $r=$ 8.00 × 10⁸ J m C⁻². The transition field is $E_t=$ 5.52 × 10⁷ V/m, above the applied field. Since $r$ rises on cooling and $P_t$ does not depend on temperature, $E_t$ rises as well. The film therefore remains below the transition along the whole adiabat.

**Step 2: find the isothermal entropy change.** At $T_1$ and the full field, the stable branch gives $P=$ 0.0391 C/m². Hence

$\Delta S=a\gamma P^2/(2b)=$ 1910 J m⁻³ K⁻¹.

The positive sign already implies adiabatic cooling.

**Step 3: solve the finite adiabat.** Inserting $P(T_2,E)$ into the entropy balance and solving for $T_2$ gives

$\Delta T=T_2-T_1=$ **−0.224 K**.

**Step 4: compare with the linear-dielectric formula.** The zero-field values at $T_1$ are $\varepsilon_r=$ 142, $d\varepsilon_r/dT=$ 0.441 K⁻¹ and $c=$ 2.54 × 10⁶ J m⁻³ K⁻¹. They give

$\Delta T\simeq-\dfrac{T_1\varepsilon_0}{2c}\dfrac{d\varepsilon_r}{dT}E^2=$ −0.207 K.

Both results are negative. The finite adiabat gives the larger cooling, by a factor of 1.08. Removing the field reversibly retraces the adiabat and warms the film back to $T_1$.